# Why dipolar forces make uniaxial ferroelectrics nearly mean-field in three dimensions: a numerical check

```python
"""Uniaxial ferroelectric with dipolar forces: mean-field theory is marginal
in three dimensions, and the inverse susceptibility obeys
    r = t_r * (1 + w*l)**(-1/3),  l = ln(cutoff/sqrt(r)),  w = 3u/(16 pi g).
Symbols: r = inverse susceptibility / gradient coefficient (1/length^2),
t_r = its mean-field value, u = quartic coupling (1/length),
g = dipolar strength (1/length), G = 1/(r + q^2 + g^2 qz^2/q^2).
The lattice, quadrature and flow tests use dimensionless lengths.
The material example is computed in SI and printed in nm, K, eV, MV/cm.
"""
from decimal import Decimal as D, getcontext
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi

# ---- Direct sum over a simple cubic lattice of point dipoles along z ----
# A smooth flat-topped window makes the conditionally convergent sum converge.
window_length, half_size, wave = 30.0, 150, 0.3
site = np.arange(half_size + 1.0)
mult = np.where(site == 0, 1.0, 2.0)
X, Y, Z = site[:, None, None], site[None, :, None], site[None, None, :]
dist2 = X**2 + Y**2 + Z**2
dist2[0, 0, 0] = 1.0
arg = dist2 / (2 * window_length**2)
kernel = (dist2 - 3 * Z**2) / dist2**2.5 * np.exp(-arg) * (1 + arg)
kernel[0, 0, 0] = 0.0
plane = np.einsum('xyz,y->xz', kernel, mult)
del dist2, arg, kernel


def dipole_sum(angle):
    """Lattice sum for a wave at the given angle from the z axis."""
    cx = mult * np.cos(wave * np.sin(angle) * site)
    cz = mult * np.cos(wave * np.cos(angle) * site)
    return cx @ plane @ cz


angles = [0.0, pi / 4, pi / 2]
sums = [dipole_sum(a) for a in angles]
for a, value in zip(angles, sums):
    # tolerance covers the order q^2 lattice terms and the window
    assert abs(value - 4 * pi * (np.cos(a)**2 - 1 / 3)) < 0.02 * 4 * pi

# ---- Fluctuation integral of G^2 with the full kernel, cutoff 1 ----
nodes_q, weights_q = np.polynomial.legendre.leggauss(400)
nodes_a, weights_a = np.polynomial.legendre.leggauss(80)


def bubble(dim, r, g):
    """Integral of G^2; the prefactor is the true one for dim = 3."""
    low = 0.5 * np.log(r) - 12
    q = np.exp(low + (nodes_q + 1) * (-low) / 2)
    wq = weights_q * (-low) / 2 * q
    mass = r + q**2
    delta = np.sqrt(mass) / g
    ymax = np.arcsinh(pi / (2 * delta))
    y = (nodes_a[None, :] + 1) * ymax[:, None] / 2
    elev = delta[:, None] * np.sinh(y)
    jac = delta[:, None] * np.cosh(y) * ymax[:, None] / 2
    cosine = np.maximum(np.cos(elev), 0.0)
    f = cosine**(dim - 2) / (mass[:, None] + (g * np.sin(elev))**2)**2
    angular = (f * jac) @ weights_a
    return np.sum(wq * q**(dim - 1) * angular) / (2 * pi**2)


def local_power(dim, g):
    return np.log(bubble(dim, 1e-10, g) / bubble(dim, 1e-8, g)) / np.log(0.01)


tiny_g = 1e-9   # dipolar forces switched off
pow_dip = {d: local_power(d, 2.0) for d in (2.0, 2.5)}
pow_short = {d: local_power(d, tiny_g) for d in (3.0, 3.5)}
for d, p in pow_dip.items():
    assert abs(p - (d - 3) / 2) < 0.01
for d, p in pow_short.items():
    assert abs(p - (d - 4) / 2) < 0.01
ratio_above = bubble(3.5, 1e-10, 2.0) / bubble(3.5, 1e-8, 2.0)
assert 1.0 < ratio_above < 1.03
log_slope = (bubble(3, 1e-10, 2.0) - bubble(3, 1e-8, 2.0)) / np.log(10)
assert abs(log_slope * 8 * pi * 2.0 - 1) < 2e-3
assert abs(bubble(3, 1e-8, tiny_g) * 8 * pi * 1e-4 - 1) < 2e-3

# ---- Loops do not generate the direction-dependent limit at q = 0 ----
n = 48
lap = 2 - 2 * np.cos(2 * pi * np.arange(n) / n)
ktot = lap[:, None, None] + lap[None, :, None] + lap[None, None, :]
ktot[0, 0, 0] = 1.0
ratio = lap[None, None, :] / ktot
ktot[0, 0, 0] = 0.0
G = 1 / (0.3 + ktot + ratio)
Gx = np.fft.ifftn(G).real


def direction_spread(a):
    return abs(a[1, 0, 0] - a[0, 0, 1]) / abs(a[1, 0, 0])


spread_G = direction_spread(G)
spread_2 = direction_spread(np.fft.fftn(Gx**2).real)
spread_3 = direction_spread(np.fft.fftn(Gx**3).real)
assert spread_G > 0.5 and spread_2 < 0.05 and spread_3 < 0.05

# ---- Closed form of the shell free energy, against quadrature ----
k, M, gs = 0.7, 0.4, 1.3
num = quad(lambda z: np.log1p(M / (k**2 + (gs * z / k)**2)),
           0, np.inf, limit=300)[0]
shell_num = 0.5 * k**2 / (2 * pi) * 2 * num / (2 * pi)
shell_formula = k**3 / (4 * pi * gs) * (np.sqrt(k**2 + M) - k)
assert abs(shell_num / shell_formula - 1) < 1e-6

# ---- High-precision flow keeping phi^2, phi^4, phi^6 and full masses ----
# Units: cutoff = 1; u stands for u/g; v is the scaled six-point coupling.
getcontext().prec = 60
PI = D('3.14159265358979323846264338327950288419716939937510582097494')
STEP = D('0.1')
GROW = STEP.exp()      # growth of exp(2l) over half a step
C1, C2 = 1 / (8 * PI), 3 / (16 * PI)
C3, C4 = 180 / (192 * PI), 180 / (128 * PI)


def slopes(R, u, v, E):
    m = 1 + R * E
    s = m.sqrt()
    ms = m * s
    return (C1 * u / (s * E), C1 * v / s - C2 * u * u / ms,
            -2 * v - C3 * u * v / ms + C4 * u * u * u / (ms * m))


def flow(r0, u0, lmax, classify):
    """Classify the phase (+1, -1, 0), or return the final r."""
    R, u, v, E = r0, u0, D(0), D(1)
    h, h2 = STEP, STEP / 2
    for _ in range(int(lmax * 10)):
        x = R * E
        if classify and x > 1:
            return 1
        if x < D('-0.7'):
            return -1
        if x > 100000:
            return R
        Em = E * GROW
        Ee = Em * GROW
        a = slopes(R, u, v, E)
        b = slopes(R + h2*a[0], u + h2*a[1], v + h2*a[2], Em)
        c = slopes(R + h2*b[0], u + h2*b[1], v + h2*b[2], Em)
        d = slopes(R + h*c[0], u + h*c[1], v + h*c[2], Ee)
        R += h * (a[0] + 2*b[0] + 2*c[0] + d[0]) / 6
        u += h * (a[1] + 2*b[1] + 2*c[1] + d[1]) / 6
        v += h * (a[2] + 2*b[2] + 2*c[2] + d[2]) / 6
        E = Ee
    assert classify, "flow did not reach its end"
    return 0


def critical_r(u0, lmax):
    low, high = D('-0.5'), D(0)
    assert flow(low, u0, lmax, True) == -1
    assert flow(high, u0, lmax, True) == 1
    for _ in range(190):
        mid = (low + high) / 2
        side = flow(mid, u0, lmax, True)
        if side == 0:
            break
        if side > 0:
            high = mid
        else:
            low = mid
    return mid


u_test = D(1)
w_test = 3 / (16 * pi)
rc_test = critical_r(u_test, 50)
logs, gains = [], []
for t in (D('1e-6'), D('1e-32')):
    R = flow(rc_test + t, u_test, 50, False)
    assert R > 0
    logs.append(0.5 * float((1 / R).ln()))
    gains.append(float(t / R))
power = (np.log(gains[1] / gains[0])
         / np.log((1 + w_test * logs[1]) / (1 + w_test * logs[0])))
gain_formula = (1 + w_test * logs[1])**(1 / 3)
# corrections are of relative order u, a few per cent here
assert abs(power - 1 / 3) < 0.03
assert abs(gains[1] / gain_formula - 1) < 0.03

# ---- Worked example: rough values in the regime of lead germanate ----
Tc, curie, eps_perp = 450.0, 1.0e4, 20.0
Ps, T_Ps, xi0 = 0.05, 300.0, 0.5e-9        # C/m^2, K, m
alpha = 1 / (sc.epsilon_0 * curie)
B = alpha * (Tc - T_Ps) / Ps**2
grad = alpha * Tc * xi0**2
kT = sc.k * Tc
g = np.sqrt(1 / (sc.epsilon_0 * eps_perp * grad))
u = 6 * B * kT / grad**2
w = 3 * u / (16 * pi * g)


def leading_log_r(t):
    """Solve for r in units of 1/xi0^2, with cutoff 1/xi0."""
    return brentq(lambda R: R * (1 - w / 2 * np.log(R))**(1 / 3) - t,
                  t * 0.01, t, xtol=1e-18, rtol=1e-13)


u_ex = D(float(u / g))
rc_ex = critical_r(u_ex, 20)
rows = []
for dT in (10.0, 1.0, 0.1, 0.01):
    t = dT / Tc
    R = leading_log_r(t)
    l = -0.5 * np.log(R)
    gamma = 1 / (1 - w / (6 * (1 + w * l)))
    gamma_num = (np.log(leading_log_r(t * 1.001) / leading_log_r(t / 1.001))
                 / (2 * np.log(1.001)))
    assert abs(gamma - gamma_num) < 1e-5
    R_flow = flow(rc_ex + D(t), u_ex, 20, False)
    assert R_flow > 0
    rows.append((dT, xi0 / np.sqrt(R) * 1e9, g * xi0**2 / R * 1e9,
                 t / R, t / float(R_flow), gamma, 1 / (1 + w * l)))

dT_no_dipoles = Tc * (3 * u * xi0 / (16 * pi))**2

# ---- Sizes of neglected effects ----
film = 10e-9
dT_film = Tc * g * xi0**2 / film
A_1K = alpha * 1.0
field_1K = np.sqrt(A_1K**3 / B)
field_device = 1e8                         # V/m
carriers = 1e21                            # per m^3
debye = np.sqrt(sc.epsilon_0 * eps_perp * kT / (carriers * sc.e**2))
dT_debye = Tc * (xi0 / debye)**2
mode_energy = 0.005 * sc.e
quantum = (mode_energy / kT)**2 / 12
strain, stiffness = 1e-3, 1e11
strain_share = 2 * stiffness * (strain / Ps**2)**2 / B

print("TESTS (dimensionless)")
for a, value in zip(angles, sums):
    print(f"dipole sum, {np.degrees(a):.0f} deg from z: {value:.3f}, "
          f"formula {4*pi*(np.cos(a)**2-1/3):.3f}")
for d, p in pow_dip.items():
    print(f"power of r, dipolar, d={d}: {p:.4f}")
for d, p in pow_short.items():
    print(f"power of r, short-range, d={d}: {p:.4f}")
print(f"dipolar d=3.5, integral ratio for r/100: {ratio_above:.4f}")
print(f"dipolar d=3, log slope * 8 pi g: {log_slope*16*pi:.5f}")
print(f"direction spread of G: {spread_G:.3f}")
print(f"direction spread, transform of G^2: {spread_2:.4f}")
print(f"direction spread, transform of G^3: {spread_3:.4f}")
print(f"flow at u/g=1: power of the logarithm {power:.4f}")
print(f"flow enhancement at t=1e-32: {gains[1]:.4f}, "
      f"formula {gain_formula:.4f}")
print("EXAMPLE INPUTS (rough values; xi0 chosen)")
print(f"Tc = {Tc:.0f} K, Curie constant = {curie:.0f} K")
print(f"transverse relative permittivity = {eps_perp:.0f}")
print(f"polarization = {Ps*100:.1f} uC/cm2 at {T_Ps:.0f} K")
print(f"transverse length amplitude xi0 = {xi0*1e9:.2f} nm")
print("EXAMPLE RESULTS")
print(f"kT at Tc = {kT/sc.e:.4f} eV")
print(f"g = {g*1e-9:.3f} 1/nm, cutoff = {1e-9/xi0:.3f} 1/nm")
print(f"u = {u*1e-9:.2f} 1/nm, u/g = {u/g:.3f}, w = {w:.4f}")
for dT, xp, xz, gain, gain_flow, gamma, fade in rows:
    print(f"T-Tc = {dT:g} K: xi_perp {xp:.2f} nm, xi_z {xz:.1f} nm")
    print(f"  chi/mean-field: log formula {gain:.3f}, flow {gain_flow:.3f}")
    print(f"  effective exponent {gamma:.4f}, u(l)/u {fade:.3f}")
print(f"xi_z at 1 K above Tc = {rows[1][2]*10:.0f} angstrom")
print(f"no dipoles, no cutoff: one-loop term equals u at T-Tc = {dT_no_dipoles:.1f} K")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"{film*1e9:.0f} nm film: mean-field xi_z fills it at "
      f"T-Tc = {dT_film:.1f} K")
print(f"nonlinear field at 1 K above Tc = {field_1K*1e-8:.2e} MV/cm")
print(f"device field = {field_device*1e-8:.1f} MV/cm, "
      f"ratio = {field_device/field_1K:.0f}")
print(f"carriers {carriers*1e-6:.0e} 1/cm3: Debye length {debye*1e9:.0f} nm")
print(f"mean-field xi_perp reaches Debye length at T-Tc = {dT_debye:.4f} K")
print(f"soft mode {mode_energy/sc.e:.3f} eV: quantum shift {quantum:.5f}")
print(f"strain {strain:.0e}, stiffness {stiffness*1e-9:.0f} GPa: "
      f"share of B {strain_share:.3f}")
print("OK")
```

It prints:

```
TESTS (dimensionless)
dipole sum, 0 deg from z: 8.403, formula 8.378
dipole sum, 45 deg from z: 2.101, formula 2.094
dipole sum, 90 deg from z: -4.202, formula -4.189
power of r, dipolar, d=2.0: -0.5000
power of r, dipolar, d=2.5: -0.2516
power of r, short-range, d=3.0: -0.5000
power of r, short-range, d=3.5: -0.2518
dipolar d=3.5, integral ratio for r/100: 1.0089
dipolar d=3, log slope * 8 pi g: 1.00000
direction spread of G: 0.759
direction spread, transform of G^2: 0.0106
direction spread, transform of G^3: 0.0003
flow at u/g=1: power of the logarithm 0.3358
flow enhancement at t=1e-32: 1.4777, formula 1.4752
EXAMPLE INPUTS (rough values; xi0 chosen)
Tc = 450 K, Curie constant = 10000 K
transverse relative permittivity = 20
polarization = 5.0 uC/cm2 at 300 K
transverse length amplitude xi0 = 0.50 nm
EXAMPLE RESULTS
kT at Tc = 0.0388 eV
g = 2.108 1/nm, cutoff = 2.000 1/nm
u = 15.65 1/nm, u/g = 7.422, w = 0.4430
T-Tc = 10 K: xi_perp 3.73 nm, xi_z 29.3 nm
  chi/mean-field: log formula 1.236, flow 1.267
  effective exponent 1.0406, u(l)/u 0.529
T-Tc = 1 K: xi_perp 12.29 nm, xi_z 318.3 nm
  chi/mean-field: log formula 1.342, flow 1.392
  effective exponent 1.0315, u(l)/u 0.414
T-Tc = 0.1 K: xi_perp 40.15 nm, xi_z 3398.7 nm
  chi/mean-field: log formula 1.433, flow 1.505
  effective exponent 1.0257, u(l)/u 0.340
T-Tc = 0.01 K: xi_perp 130.47 nm, xi_z 35888.7 nm
  chi/mean-field: log formula 1.513, flow 1.609
  effective exponent 1.0218, u(l)/u 0.289
xi_z at 1 K above Tc = 3183 angstrom
no dipoles, no cutoff: one-loop term equals u at T-Tc = 98.1 K
NEGLECTED EFFECTS (rough inputs)
10 nm film: mean-field xi_z fills it at T-Tc = 23.7 K
nonlinear field at 1 K above Tc = 4.61e-04 MV/cm
device field = 1.0 MV/cm, ratio = 2169
carriers 1e+15 1/cm3: Debye length 207 nm
mean-field xi_perp reaches Debye length at T-Tc = 0.0026 K
soft mode 0.005 eV: quantum shift 0.00139
strain 1e-03, stiffness 100 GPa: share of B 0.047
OK
```
